**Breadth-first slicing of a four-terminal device, compared with the original site order**

The program orders the sites of a tight-binding device by graph distance from all lead contacts and obtains the contact Green function $G$ by one inward block sweep. The transmissions are $T_{pq}=\mathrm{Tr}[\Gamma_pG_{pq}\Gamma_qG_{pq}^\dagger]$, where $\Gamma_p=i(\Sigma_p-\Sigma_p^\dagger)$ and $\Sigma_p$ is the self-energy of lead $p$. It asserts that links join only equal or adjacent levels, and that the sweep agrees with a dense solve in the original order and with flux ratios of scattering states. For three valley orientations at 0.10 eV the largest differences are $2.0\times10^{-14}$ and $3.5\times10^{-7}$. It also asserts that a search from one lead fails unless the contacts of each lead are first joined; the errors are 1.162 without joining and $2.1\times10^{-14}$ with it. At an energy where an interior pivot is singular, a shift of $10^{-6}$ eV makes it regular, and the sweep and the dense solve then agree to $2.8\times10^{-13}$. The coherent conductances at 300 K from the left lead are about 25, 16 and 25 µS to the right, bottom and top leads. If the mobility is 50 cm²/Vs, a rough assumed value, the mean free path is about 2.6 nm, against a length of 18.5 nm, and phonon scattering would reduce these conductances strongly. With a much higher mobility the path could exceed the length of the device.

## Numerical verification

```python
"""
Result under test: order the sites of a multiterminal tight-binding device by
graph distance (level) from the union of all lead-contact sites. Then
A = E - H - sum_p Sigma_p is block-tridiagonal, one sweep from the deepest level
to level 0 gives the contact Green function G, and every transmission
T_pq = Tr[Gam_p G_pq Gam_q G_pq^+] equals that of the original site order.
H: device Hamiltonian (eV); Sigma_p: self-energy of lead p; Gam_p = i(Sigma_p -
Sigma_p^+); E: energy above the valley bottom (eV). Lengths are in nm.
Model: anisotropic effective-mass valleys on a square grid, hard walls.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import block_diag, schur

# ---------- inputs (rough values for buckled monolayer arsenic) ----------
MASS_LONG, MASS_TRANS = 0.5, 0.15      # valley masses in electron masses
STEP = 0.5                             # grid step, nm
PROBE = 0.10                           # probe energy, eV
FERMI, TEMPERATURE = 0.02, 300.0       # eV, K
MOBILITY = 50.0                        # rough, cm2/Vs
GAP = 2.0                              # rough band gap, eV
LATTICE = 0.36                         # rough lattice constant, nm
PUDDLE_RANGE, PUDDLE_MAX = 1.0, 0.05   # nm, eV
KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m0, eV nm^2
KT = const.k * TEMPERATURE / const.e
NAMES = ["left", "right", "bottom", "top"]

# ---------- geometry: irregular flake plus one contact row per lead ----------
contact_xy = [[(-1, y) for y in range(4, 16)], [(36, y) for y in range(12, 24)],
              [(x, -1) for x in range(14, 26)], [(x, 28) for x in range(6, 17)]]
outward = [(-1, 0), (1, 0), (0, -1), (0, 1)]


def in_flake(x, y):
    corner = x - y > 27 or y - x > 22
    notch = (x - 27)**2 + (y - 28)**2 < 36
    trench = max(abs(x - 20), abs(y - 13)) == 3
    return not (corner or notch or trench)


sites = [(x, y) for x in range(36) for y in range(28) if in_flake(x, y)]
sites = sorted(sites + sum(contact_xy, []))
index = {s: i for i, s in enumerate(sites)}
xy = np.array(sites)
N = len(sites)
contacts = [np.array([index[s] for s in c]) for c in contact_xy]
all_contacts = np.concatenate(contacts)
edges_of = np.cumsum([0] + [len(c) for c in contacts])
part = [slice(edges_of[p], edges_of[p + 1]) for p in range(4)]

rng = np.random.default_rng(3)
potential = np.zeros(N)
for _ in range(8):
    centre = rng.uniform([2, 2], [33, 25])
    height = rng.uniform(-PUDDLE_MAX, PUDDLE_MAX)
    dist2 = ((xy - centre)**2).sum(1) * STEP**2
    potential += height * np.exp(-dist2 / (2 * PUDDLE_RANGE**2))


def hopping(r1, r2, w):
    """Matrix elements between grid points r1 and r2; w = inverse mass tensor."""
    dx = r1[:, None, 0] - r2[None, :, 0]
    dy = r1[:, None, 1] - r2[None, :, 1]
    tx, ty, txy = KIN / STEP**2 * np.array([w[0, 0], w[1, 1], w[0, 1] / 2])
    m = 2 * (tx + ty) * ((dx == 0) & (dy == 0))
    m = m - tx * ((abs(dx) == 1) & (dy == 0)) - ty * ((dx == 0) & (abs(dy) == 1))
    return m - txy * dx * dy * ((abs(dx) == 1) & (abs(dy) == 1))


def build(angle):
    """Device matrix and (cell, outward coupling) of each lead for one valley."""
    c, s = np.cos(angle), np.sin(angle)
    rot = np.array([[c, -s], [s, c]])
    w = rot @ np.diag([1 / MASS_LONG, 1 / MASS_TRANS]) @ rot.T
    H = hopping(xy, xy, w) + np.diag(potential)
    leads = []
    for cells, out in zip(contact_xy, outward):
        r = np.array(cells)
        leads.append((hopping(r, r, w), hopping(r, r + np.array(out), w)))
    return H, leads


def self_energy(cell, V, E, eta=1e-8):
    """Sigma = V g V^+ with the surface Green function g from decimation."""
    z = (E + 1j * eta) * np.eye(len(cell))
    surf = cell.astype(complex)
    bulk, a, b = surf.copy(), V.astype(complex), V.conj().T.astype(complex)
    for _ in range(80):
        g = np.linalg.inv(z - bulk)
        ag, bg = a @ g, b @ g
        agb = ag @ b
        surf = surf + agb
        bulk = bulk + agb + bg @ a
        a, b = ag @ a, bg @ b
        if abs(a).max() < 1e-13 and abs(b).max() < 1e-13:
            break
    else:
        raise RuntimeError("decimation did not converge")
    return V @ np.linalg.solve(z - surf, V.conj().T)


def graph_levels(linked, roots):
    """Breadth-first distance from the roots; -1 marks unreached sites."""
    level = np.full(len(linked), -1)
    front, depth = np.array(roots), 0
    while len(front):
        level[front] = depth
        front = np.flatnonzero(linked[front].any(0) & (level < 0))
        depth += 1
    return level


def slices_from(level, first=None):
    blocks = [np.flatnonzero(level == k) for k in range(level.max() + 1)]
    if first is not None:
        blocks[0] = first
    return blocks


def inward_sweep(H, blocks, E, sigmas):
    """Pivots S_l, deepest level first eliminated; inverse of S_0 is G."""
    pivots = [None] * len(blocks)
    for k in range(len(blocks) - 1, -1, -1):
        b = blocks[k]
        S = E * np.eye(len(b)) - H[np.ix_(b, b)]
        if k == 0:
            S = S - block_diag(*sigmas)
        if k < len(blocks) - 1:
            down = H[np.ix_(blocks[k + 1], b)]
            S = S - down.conj().T @ np.linalg.solve(pivots[k + 1], down)
        pivots[k] = S
    return pivots


def open_matrix(H, E, sigmas):
    A = E * np.eye(N) - H.astype(complex)
    for c, s in zip(contacts, sigmas):
        A[np.ix_(c, c)] -= s
    return A


def contact_columns():
    rhs = np.zeros((N, len(all_contacts)), complex)
    rhs[all_contacts, np.arange(len(all_contacts))] = 1
    return rhs


def dense_green(H, E, sigmas):
    """Contact Green function in the original order, island included."""
    X = np.linalg.solve(open_matrix(H, E, sigmas), contact_columns())
    return X[all_contacts]


def banded_green(A, blocks):
    """Block-tridiagonal solve that reads only neighbouring blocks of A."""
    rhs, last = contact_columns(), len(blocks) - 1
    S, Y = [None] * len(blocks), [None] * len(blocks)
    for k in range(last, -1, -1):
        b = blocks[k]
        S[k], Y[k] = A[np.ix_(b, b)].copy(), rhs[b].copy()
        if k < last:
            n = blocks[k + 1]
            up = A[np.ix_(b, n)]
            S[k] -= up @ np.linalg.solve(S[k + 1], A[np.ix_(n, b)])
            Y[k] -= up @ np.linalg.solve(S[k + 1], Y[k + 1])
    X = np.zeros_like(rhs)
    for k, b in enumerate(blocks):
        if k:
            p = blocks[k - 1]
            Y[k] = Y[k] - A[np.ix_(b, p)] @ X[p]
        X[b] = np.linalg.solve(S[k], Y[k])
    return X[all_contacts]


def transmissions(G, sigmas):
    gam = [1j * (s - s.conj().T) for s in sigmas]
    T = np.zeros((4, 4))
    for p, q in itertools.permutations(range(4), 2):
        g = G[part[p], part[q]]
        T[p, q] = np.trace(gam[p] @ g @ gam[q] @ g.conj().T).real
    return T


lead_checks = []   # (mode-matrix condition, residual by modes, residual by Schur)


def lead_waves(cell, V, E):
    """Outgoing step matrix F (psi_next = F psi) and the incoming Bloch modes."""
    n, Vd = len(cell), V.conj().T
    Vi = np.linalg.inv(V)
    comp = np.block([[np.zeros((n, n)), np.eye(n)],
                     [-Vi @ Vd, Vi @ (E * np.eye(n) - cell)]]).astype(complex)
    lam, vec = np.linalg.eig(comp)
    phi = vec[:n] / np.linalg.norm(vec[:n], axis=0)
    flux = 2 * np.imag(np.conj(lam) * np.einsum(
        "im,ij,jm->m", phi.conj(), Vd, phi))
    moving = abs(abs(lam) - 1) < 1e-7
    out = np.where(moving, flux > 0, abs(lam) < 1)
    assert out.sum() == n
    # orthonormal basis of the outgoing waves: no inverse of nearly dependent modes
    _, Z, count = schur(comp, output="complex",
                        sort=lambda z: bool(out[np.argmin(abs(lam - z))]))
    assert count == n
    F = Z[n:, :n] @ np.linalg.inv(Z[:n, :n])
    F_modes = phi[:, out] @ np.diag(lam[out]) @ np.linalg.inv(phi[:, out])

    def residual(X):
        return abs((E * np.eye(n) - cell - V @ X) @ X - Vd).max()

    lead_checks.append((np.linalg.cond(phi[:, out]), residual(F_modes),
                        residual(F)))
    # refine the incoming modes on the real wave-number axis
    lam_in, phi_in, j_in = [], [], []
    for k in np.angle(lam[moving & (flux < 0)]):
        for _ in range(4):
            phase = np.exp(1j * k)
            band, u = np.linalg.eigh(cell + V * phase + Vd / phase)
            m = np.argmin(abs(band - E))
            slope = -2 * np.imag(phase * (u[:, m].conj() @ V @ u[:, m]))
            k = k - (band[m] - E) / slope
        assert slope < 0
        lam_in.append(np.exp(1j * k))
        phi_in.append(u[:, m])
        j_in.append(-slope)
    phi_in = np.array(phi_in, complex).reshape(-1, n).T
    return F, np.array(lam_in, complex), phi_in, np.array(j_in)


def scattering_states(H, leads, E):
    """Flux ratios from Bloch-mode matching; the diagonal holds reflection."""
    A = E * np.eye(N) - H.astype(complex)
    waves = [lead_waves(cell, V, E) for cell, V in leads]
    for c, (_, V), w in zip(contacts, leads, waves):
        A[np.ix_(c, c)] -= V @ w[0]
    T, modes = np.zeros((4, 4)), []
    for p, (F, lam, phi, j_in) in enumerate(waves):
        modes.append(len(lam))
        rhs = np.zeros((N, len(lam)), complex)
        rhs[contacts[p]] = leads[p][1] @ (phi * lam - F @ phi)
        psi = np.linalg.solve(A, rhs)
        for q in range(4):
            wave = psi[contacts[q]] - (phi if q == p else 0)
            nxt = waves[q][0] @ wave
            j_out = 2 * np.imag(np.sum(
                nxt.conj() * (leads[q][1].conj().T @ wave), axis=0))
            T[q, p] = np.sum(j_out / j_in)
    return T, np.array(modes)


# ---------- finest-partition lemma by brute force on a small graph ----------
toy_edges = [(0, 1), (1, 2), (2, 3), (3, 4), (1, 5), (5, 3), (2, 6)]
toy = np.zeros((7, 7), bool)
for i, j in toy_edges:
    toy[i, j] = toy[j, i] = True
labels = np.array(list(itertools.product(range(6), repeat=6)))
labels = np.hstack([np.zeros((len(labels), 1), int), labels])
allowed = np.all([abs(labels[:, i] - labels[:, j]) <= 1 for i, j in toy_edges], 0)
assert np.array_equal(labels[allowed].max(0), graph_levels(toy, [0]))

# ---------- three valley orientations at the probe energy ----------
off = ~np.eye(4, dtype=bool)
valleys, T_probe, mode_counts = [], [], []
err_dense = err_scatter = err_unitary = 0.0
for angle in np.deg2rad([0, 60, 120]):
    H, leads = build(angle)
    linked = (H != 0) & ~np.eye(N, dtype=bool)
    level = graph_levels(linked, all_contacts)
    i, j = np.nonzero(linked)
    assert np.all(abs(level[i] - level[j]) <= 1)
    assert np.all((level[i] < 0) == (level[j] < 0))
    blocks = slices_from(level, all_contacts)
    sig = [self_energy(c, V, PROBE) for c, V in leads]
    G = np.linalg.inv(inward_sweep(H, blocks, PROBE, sig)[0])
    T = transmissions(G, sig)
    T_dense = transmissions(dense_green(H, PROBE, sig), sig)
    T_scat, modes = scattering_states(H, leads, PROBE)
    err_dense = max(err_dense, abs(T - T_dense).max())
    err_scatter = max(err_scatter, abs(T - T_scat)[off].max())
    err_unitary = max(err_unitary, abs(T_scat.sum(0) - modes).max())
    valleys.append((H, leads, blocks, level, linked))
    T_probe.append(T)
    mode_counts.append(modes)
worst_cond, res_modes, res_schur = np.max(lead_checks, axis=0)
assert res_schur < 1e-9
assert err_dense < 1e-8
assert err_scatter < 1e-5      # limited by the small imaginary energy in the leads
assert err_unitary < 1e-7
assert max(abs(T - T.T).max() for T in T_probe) < 1e-5

# ---------- start from the left lead only: failure and cure ----------
H, leads, blocks, level, linked = valleys[0]
sig = [self_energy(c, V, PROBE) for c, V in leads]
A = open_matrix(H, PROBE, sig)
level_bare = graph_levels(linked, contacts[0])
joined = linked.copy()
for c in contacts:
    joined[np.ix_(c, c)] = True
level_joined = graph_levels(joined, contacts[0])


def outside_band(lev):
    return sum(int((abs(lev[c][:, None] - lev[c][None, :]) > 1).sum())
               for c in contacts)


lost_bare, lost_joined = outside_band(level_bare), outside_band(level_joined)
blocks_joined = slices_from(level_joined)
T_bare = transmissions(banded_green(A, slices_from(level_bare)), sig)
T_joined = transmissions(banded_green(A, blocks_joined), sig)
err_bare = abs(T_bare - T_probe[0]).max()
err_joined = abs(T_joined - T_probe[0]).max()
assert lost_bare > 0 and lost_joined == 0
assert err_bare > 1e-3 and err_joined < 1e-8

# ---------- energy at which an interior pivot is singular ----------
inner = np.flatnonzero(level >= 1)
closed = np.linalg.eigvalsh(H[np.ix_(inner, inner)])
E_sing = closed[np.argmin(abs(closed - PROBE))]
SHIFT = 1e-6
sig_s = [self_energy(c, V, E_sing) for c, V in leads]
sig_t = [self_energy(c, V, E_sing + SHIFT) for c, V in leads]
piv_s = inward_sweep(H, blocks, E_sing, sig_s)
piv_t = inward_sweep(H, blocks, E_sing + SHIFT, sig_t)
small_s = abs(np.linalg.eigvalsh(piv_s[1])).min()
small_t = abs(np.linalg.eigvalsh(piv_t[1])).min()
T_sing = transmissions(dense_green(H, E_sing, sig_s), sig_s)
T_shift_dense = transmissions(dense_green(H, E_sing + SHIFT, sig_t), sig_t)
T_shift = transmissions(np.linalg.inv(piv_t[0]), sig_t)
err_shift = abs(T_shift - T_shift_dense).max()
change_shift = abs(T_shift - T_sing).max()
assert small_s < 1e-8 and small_t > 100 * small_s
assert err_shift < 1e-6 and change_shift < 1e-3


# ---------- conductance at the temperature of use ----------
def occupation(E, mu):
    return 1 / (np.exp((E - mu) / KT) + 1)


POINTS = 135                       # midpoints equally spaced in occupation
df = occupation(0.0, FERMI) / POINTS
f_mid = (np.arange(POINTS) + 0.5) * df
energies = FERMI + KT * np.log(1 / f_mid - 1)
# the rule against a small-bias current integral for a known smooth transmission
dmu = 1e-5
direct = quad(lambda E: np.sqrt(E) * (occupation(E, FERMI + dmu)
              - occupation(E, FERMI - dmu)) / (2 * dmu), 0, 0.8, limit=200)[0]
assert abs(df * np.sqrt(energies).sum() / direct - 1) < 0.01

T_sum = np.zeros((POINTS, 4, 4))
for H_v, leads_v, blocks_v, _, _ in valleys:
    for n, E in enumerate(energies):
        s = [self_energy(c, V, E) for c, V in leads_v]
        g = np.linalg.inv(inward_sweep(H_v, blocks_v, E, s)[0])
        T_sum[n] += transmissions(g, s)
quantum = 2 * const.e**2 / const.h * 1e6          # 2e^2/h in microsiemens
terms = 2 * quantum * df * T_sum
conductance = terms.sum(0)
coarse = 3 * terms[1::3].sum(0)                   # midpoints of a 3x coarser grid
grid_change = abs(coarse / np.where(off, conductance, 1) - 1)[off].max()
assert grid_change < 0.05
from_left = terms[:, 1:, 0].sum(1)
mean_energy = (energies * from_left).sum() / from_left.sum()

# ---------- size of what the model leaves out ----------
m_cond = 2 / (1 / MASS_LONG + 1 / MASS_TRANS)
m_dos = np.sqrt(MASS_LONG * MASS_TRANS)
density = 12 * m_dos / (4 * np.pi * KIN) * KT * np.log1p(np.exp(FERMI / KT)) * 1e14
tau = MOBILITY * 1e-4 * m_cond * const.m_e / const.e
speed = np.sqrt(2 * PROBE * const.e / (m_cond * const.m_e))
free_path = speed * tau * 1e9
length = 37 * STEP
k_cont = np.sqrt(PROBE * MASS_LONG / KIN)
k_grid = 2 / STEP * np.arcsin(k_cont * STEP / 2)
k_valley = 2 / 3 * 2 * np.pi / (np.sqrt(3) * LATTICE)
mixing = np.exp(-(k_valley * PUDDLE_RANGE)**2 / 2)

# ---------- output ----------
print(f"masses long, transverse: {MASS_LONG}, {MASS_TRANS} m0; grid {STEP} nm")
print(f"puddles: range {PUDDLE_RANGE} nm, |height| up to {PUDDLE_MAX} eV")
print(f"sites: {N}; contact sites: {len(all_contacts)}; "
      f"unreached island sites: {(level < 0).sum()}")
print("contact sites per lead (left, right, bottom, top):",
      [len(c) for c in contacts])
for ang, v in zip((0, 60, 120), valleys):
    n = np.array([len(b) for b in v[2]], float)
    print(f"valley {ang} deg: {len(n)} levels, widest {n.max():.0f}, "
          f"N^3/sum n^3 = {N**3 / (n**3).sum():.0f}")
print("level sizes, valley 0 deg:", *[len(b) for b in blocks])
print(f"probe energy: {PROBE:.3f} eV")
for ang, T, m in zip((0, 60, 120), T_probe, mode_counts):
    print(f"valley {ang} deg: open modes (left,right,bottom,top) {m.tolist()}")
    for p, q in itertools.combinations(range(4), 2):
        print(f"  T {NAMES[p]}-{NAMES[q]}: {T[p, q]:.6f}")
print(f"max |T sweep - T dense original order|: {err_dense:.1e}")
print(f"max |T sweep - T scattering states|: {err_scatter:.1e}")
print(f"max |reflection + transmissions - modes|: {err_unitary:.1e}")
print(f"lead modes: condition {worst_cond:.1e}; residual by mode inverse "
      f"{res_modes:.1e} eV, by Schur basis {res_schur:.1e} eV")
print(f"left start, bare: {level_bare.max() + 1} levels, "
      f"{lost_bare} Sigma entries off band, T error {err_bare:.3f}")
nj = np.array([len(b) for b in blocks_joined], float)
print(f"left start, joined: {len(nj)} levels, widest {nj.max():.0f}, "
      f"off band {lost_joined}, T error {err_joined:.1e}")
print(f"left start, joined: N^3/sum n^3 = {N**3 / (nj**3).sum():.0f}")
print(f"closed-interior eigenvalue near probe: {E_sing:.6f} eV")
print(f"smallest |eigenvalue| of pivot 1 there: {small_s:.1e} eV")
print(f"same after {SHIFT:.0e} eV shift: {small_t:.1e} eV")
print(f"shifted sweep - shifted dense T: {err_shift:.1e}; "
      f"T change by shift: {change_shift:.1e}")
print(f"Fermi energy {FERMI} eV, {TEMPERATURE:.0f} K, kT = {KT:.5f} eV")
print(f"wide-sheet electron density: {density:.2e} cm^-2")
for q in (1, 2, 3):
    print(f"conductance left-{NAMES[q]}: {conductance[q, 0]:.2f} uS")
print(f"mean energy of current from left: {mean_energy:.3f} eV")
print(f"largest conductance change, {POINTS // 3} to {POINTS} energies: "
      f"{100 * grid_change:.2f} %")
print(f"mobility {MOBILITY:.0f} cm2/Vs (rough): mean free path {free_path:.1f} nm")
print(f"left-right length {length:.1f} nm; "
      f"path/(path+length) = {free_path / (free_path + length):.2f}")
print(f"grid error of wave number, heavy axis along x: {100 * (k_grid / k_cont - 1):.1f} %")
print(f"non-parabolicity E/gap (gap {GAP} eV, rough): {PROBE / GAP:.2f}")
print(f"puddle amplitude factor between valley centres: {mixing:.0e}")
print(f"field at bias kT/e: {KT / (length * 1e-7) * 1e-6:.3f} MV/cm")
print("verified")
```

Running it gives:

```
masses long, transverse: 0.5, 0.15 m0; grid 0.5 nm
puddles: range 1.0 nm, |height| up to 0.05 eV
sites: 931; contact sites: 47; unreached island sites: 25
contact sites per lead (left, right, bottom, top): [12, 12, 12, 11]
valley 0 deg: 16 levels, widest 85, N^3/sum n^3 = 188
valley 60 deg: 15 levels, widest 102, N^3/sum n^3 = 146
valley 120 deg: 15 levels, widest 102, N^3/sum n^3 = 146
level sizes, valley 0 deg: 47 47 55 62 69 76 77 80 82 85 78 58 46 25 16 3
probe energy: 0.100 eV
valley 0 deg: open modes (left,right,bottom,top) [1, 1, 2, 2]
  T left-right: 0.037389
  T left-bottom: 0.118553
  T left-top: 0.310861
  T right-bottom: 0.774843
  T right-top: 0.088735
  T bottom-top: 0.664906
valley 60 deg: open modes (left,right,bottom,top) [1, 1, 1, 1]
  T left-right: 0.327864
  T left-bottom: 0.168136
  T left-top: 0.081807
  T right-bottom: 0.422324
  T right-top: 0.215288
  T bottom-top: 0.115365
valley 120 deg: open modes (left,right,bottom,top) [1, 1, 1, 1]
  T left-right: 0.028621
  T left-bottom: 0.102490
  T left-top: 0.052013
  T right-bottom: 0.310527
  T right-top: 0.180182
  T bottom-top: 0.524463
max |T sweep - T dense original order|: 2.0e-14
max |T sweep - T scattering states|: 3.5e-07
max |reflection + transmissions - modes|: 1.5e-14
lead modes: condition 4.8e+10; residual by mode inverse 1.5e-06 eV, by Schur basis 2.9e-15 eV
left start, bare: 49 levels, 274 Sigma entries off band, T error 1.162
left start, joined: 47 levels, widest 42, off band 0, T error 2.1e-14
left start, joined: N^3/sum n^3 = 1551
closed-interior eigenvalue near probe: 0.099600 eV
smallest |eigenvalue| of pivot 1 there: 3.0e-13 eV
same after 1e-06 eV shift: 6.0e-05 eV
shifted sweep - shifted dense T: 2.8e-13; T change by shift: 6.2e-05
Fermi energy 0.02 eV, 300 K, kT = 0.02585 eV
wide-sheet electron density: 2.05e+13 cm^-2
conductance left-right: 25.43 uS
conductance left-bottom: 15.87 uS
conductance left-top: 24.65 uS
mean energy of current from left: 0.082 eV
largest conductance change, 45 to 135 energies: 3.73 %
mobility 50 cm2/Vs (rough): mean free path 2.6 nm
left-right length 18.5 nm; path/(path+length) = 0.12
grid error of wave number, heavy axis along x: 1.4 %
non-parabolicity E/gap (gap 2.0 eV, rough): 0.05
puddle amplitude factor between valley centres: 2e-10
field at bias kT/e: 0.014 MV/cm
verified
```
